# Precursor decay in channel flow over one wall of finite reactivity: verification in Python

```python
"""
Result under test: in uniform flow between an inert plate and a plate that
consumes a dilute species with flux k*c, the concentration finally decays as
exp(-rate*x), rate = beta^2 D/(u H^2), beta tan(beta) = Da = k H/D (smallest
positive root), when axial diffusion is negligible.
u: velocity, H: plate spacing, D: diffusivity, k: wall reaction velocity,
x: distance downstream, y: distance from the inert plate, Pe = u H/D.
Lengths are in cm and times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.sparse import csc_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve


def root(Da, n=1):
    """n-th positive root of beta tan(beta) = Da."""
    return brentq(lambda b: b * np.sin(b) - Da * np.cos(b),
                  (n - 1) * np.pi, (n - 0.5) * np.pi, xtol=1e-15)


def plug_rate(u, H, D, k):
    return root(k * H / D)**2 * D / (u * H**2)


def cross_operator(cells, H, D, k):
    """Finite-volume form of -D d2/dy2 with one inert, one reactive wall."""
    h = H / cells
    main = np.full(cells, 2 * D / h**2)
    main[0] = D / h**2
    main[-1] = D / h**2 + 1 / (h * (1 / k + h / (2 * D)))
    side = np.full(cells - 1, -D / h**2)
    return main, side


def cross_eigenvalues(H, D, k, cells=800):
    main, side = cross_operator(cells, H, D, k)
    return eigh_tridiagonal(main, side, eigvals_only=True,
                            select='i', select_range=(0, 1))


# ---- decay rate from diagonalization, in unlike dimensional cases
for u, H, D, k in [(100, 1, 10, 20), (35, 2.5, 4, 0.3),
                   (250, 0.7, 18, 900), (60, 1.6, 7, 5)]:
    numeric = cross_eigenvalues(H, D, k)[0] / u
    assert abs(numeric / plug_rate(u, H, D, k) - 1) < 2e-5

# ---- gap between the first two modes grows from pi^2 to 2 pi^2
gaps = []
for Da in [0.01, 0.1, 1, 10, 100]:
    low, high = cross_eigenvalues(1, 1, Da)
    gaps.append(high - low)
assert np.all(np.diff(gaps) > 0)
assert np.pi**2 < gaps[0] < 1.01 * np.pi**2
assert 1.9 * np.pi**2 < gaps[-1] < 2 * np.pi**2

# ---- diffusion resistance: explicit sum, bounds and monotonic growth
n = np.arange(1, 200001)
resistances = []
for Da in [0.01, 0.1, 1, 10, 100, 1000]:
    b = root(Da)
    S = 1 / b**2 - 1 / Da
    explicit_sum = 2 * np.sum(1 / (n**2 * np.pi**2 - b**2))
    assert abs(S - explicit_sum) < 3e-6   # truncated tail is about 1e-6
    resistances.append(S)
assert np.all(np.diff(resistances) > 0)
assert 1 / 3 < resistances[0] and resistances[-1] < 4 / np.pi**2

# ---- parameters of the example
u, H, D, k = 100.0, 1.0, 10.0, 20.0
T_hot, T_cold, T_mean = 800.0, 400.0, 600.0
pressure_torr, inlet_fraction = 100.0, 1e-4
D_power, soret_factor = 1.7, 1.0            # rough
GaN_volume_nm3 = 0.023                      # rough, per formula unit
precursor_g_mol, hydrogen_g_mol = 115.0, 2.0
viscosity_pa_s = 1.4e-5                     # rough, hydrogen near 600 K
Da, Pe = k * H / D, u * H / D
beta = root(Da)
rate = plug_rate(u, H, D, k)

# ---- sensitivity to wall reactivity, from diagonalization
sensitivity = 2 * Da / (Da + Da**2 + beta**2)
step = 0.01
up = cross_eigenvalues(H, D, k * np.exp(step))[0]
down = cross_eigenvalues(H, D, k * np.exp(-step))[0]
assert abs(np.log(up / down) / (2 * step) - sensitivity) < 1e-4

# ---- march downstream from two inlet profiles
cells = 200
main, side = cross_operator(cells, H, D, k)
matrix = np.diag(main) + np.diag(side, 1) + np.diag(side, -1)
one_cm = expm(-matrix / u)
y = (np.arange(cells) + 0.5) * H / cells
to_wall = 1 / (1 + k * H / (2 * D * cells))


def march(profile):
    means, walls = [profile.mean()], [profile[-1] * to_wall]
    for _ in range(15):
        profile = one_cm @ profile
        means.append(profile.mean())
        walls.append(profile[-1] * to_wall)
    return np.array(means), np.array(walls)


mean_uniform, wall_uniform = march(np.ones(cells))
mean_ceiling, wall_ceiling = march(np.where(y < H / 5, 5.0, 0.0))
marched_rates = [np.log(v[12] / v[14]) / 2 for v in
                 (mean_uniform, wall_uniform, mean_ceiling, wall_ceiling)]
assert np.allclose(marched_rates, rate, rtol=1e-4, atol=0)
inlet_effect = mean_ceiling[14] / mean_uniform[14]
assert inlet_effect > 1.05                  # amplitude does depend on inlet

# ---- eigenfunction series for a uniform inlet
betas = np.array([root(Da, m) for m in range(1, 41)])
A = 2 * np.sin(betas) / (betas + np.sin(betas) * np.cos(betas))


def series(x):
    decay = A * np.exp(-betas**2 * D * x / (u * H**2))
    return (np.sum(decay * np.sin(betas) / betas),
            np.sum(decay * np.cos(betas)))


for x in [1, 2, 5, 10, 15]:
    assert np.allclose(series(x), [mean_uniform[x], wall_uniform[x]],
                       rtol=2e-4, atol=0)


# ---- axial diffusion and gas-phase loss: two-dimensional solution
def full_rate(u, H, D, k, gas_loss=0.0):
    source = D * root(k * H / D)**2 / H**2 + gas_loss
    return (np.sqrt(u**2 + 4 * D * source) - u) / (2 * D)


def elliptic_rate(u, H, D, k, gas_loss, nx=600, ny=40, length=12.0):
    h = length / nx
    before, after = -D / h**2 - u / (2 * h), -D / h**2 + u / (2 * h)
    centre = np.full(nx, 2 * D / h**2 + gas_loss)
    centre[-1] += after                     # zero gradient at the outlet
    along = diags([np.full(nx - 1, before), centre,
                   np.full(nx - 1, after)], [-1, 0, 1])
    main, side = cross_operator(ny, H, D, k)
    across = diags([side, main, side], [-1, 0, 1])
    system = kron(along, identity(ny)) + kron(identity(nx), across)
    rhs = np.zeros(nx * ny)
    rhs[:ny] = -before                      # unit concentration at inlet
    c = spsolve(csc_matrix(system), rhs).reshape(nx, ny).mean(axis=1)
    i, j = round(7 / h) - 1, round(9 / h) - 1
    return np.log(c[i] / c[j]) / ((j - i) * h)


for speed, loss in [(100.0, 0.0), (20.0, 0.0), (20.0, 5.0)]:
    numeric = elliptic_rate(speed, H, D, k, loss)
    assert abs(numeric / full_rate(speed, H, D, k, loss) - 1) < 5e-4
axial_change = full_rate(u, H, D, k) / rate - 1
assert abs(axial_change + beta**2 / Pe**2) < 3 * (beta / Pe)**4


# ---- neglected cross-channel effects, in units of D/(u H^2)
def temperature_ratio(s, heated):
    T = T_cold + (T_hot - T_cold) * s
    return T / T_mean if heated else 1.0 + 0.0 * s


def flow_shape(s, parabolic):
    return 6 * s * (1 - s) if parabolic else 1.0 + 0.0 * s


def varied_eigenvalue(parabolic, heated, alpha, cells=2000):
    """Same total molar flow; mole fraction times theta^alpha is solved."""
    h = 1 / cells
    s = (np.arange(cells) + 0.5) * h
    faces = temperature_ratio(np.arange(1, cells) * h, heated)
    conductance = faces**(D_power - 1 - alpha) / h
    hot = temperature_ratio(1.0, heated)
    wall = 1 / (hot**(1 + alpha) / Da
                + 0.5 * h / hot**(D_power - 1 - alpha))
    weight = (h * flow_shape(s, parabolic)
              * temperature_ratio(s, heated)**(-alpha))
    main = np.zeros(cells)
    main[:-1] += conductance
    main[1:] += conductance
    main[-1] += wall
    side = -conductance / np.sqrt(weight[:-1] * weight[1:])
    return eigh_tridiagonal(main / weight, side, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def shooting_eigenvalue(parabolic, heated, alpha, guess):
    """Integrate mole fraction and flux directly from the inert wall."""
    slope = (T_hot - T_cold) / T_mean if heated else 0.0

    def mismatch(value):
        def equations(s, z):
            theta = temperature_ratio(s, heated)
            return [-z[1] / theta**(D_power - 1)
                    - alpha * z[0] * slope / theta,
                    value * flow_shape(s, parabolic) * z[0]]
        end = solve_ivp(equations, (0, 1), [1.0, 0.0],
                        rtol=1e-9, atol=1e-11).y[:, -1]
        return end[1] - Da * end[0] / temperature_ratio(1.0, heated)
    return brentq(mismatch, 0.98 * guess, 1.02 * guess, xtol=1e-9)


cases = {'parabolic flow': (True, False, 0.0),
         'temperature gradient': (False, True, 0.0),
         'gradient + thermal diffusion': (False, True, soret_factor),
         'all three together': (True, True, soret_factor)}
assert abs(varied_eigenvalue(False, False, 0.0) / beta**2 - 1) < 1e-5
changes = {}
for name, case in cases.items():
    value = varied_eigenvalue(*case)
    assert abs(shooting_eigenvalue(*case, value) / value - 1) < 1e-4
    changes[name] = value / beta**2 - 1

# ---- engineering quantities
pressure = pressure_torr * const.torr
density_m3 = inlet_fraction * pressure / (const.k * T_mean)
inlet_growth = k * 1e-2 * density_m3 * GaN_volume_nm3 * 1e-27 * 1e9 * 60


def thermal_speed(T):
    return 100 * np.sqrt(8 * const.R * T
                         / (np.pi * precursor_g_mol * 1e-3))


gas_density = pressure * hydrogen_g_mol * 1e-3 / (const.R * T_mean)
reynolds = gas_density * (u / 100) * (H / 100) / viscosity_pa_s
richardson = (const.g * (H / 100) * (T_hot - T_cold) / T_mean
              / (u / 100)**2)
entrance = u * H**2 / (D * (betas[1]**2 - beta**2))

print(f'spacing H = {H:.1f} cm; velocity u = {u:.0f} cm/s')
print(f'D = {D:.0f} cm2/s; wall velocity k = {k:.0f} cm/s')
print(f'pressure = {pressure_torr:.0f} Torr')
print(f'hot, cold, mean T = {T_hot:.0f}, {T_cold:.0f}, {T_mean:.0f} K')
print(f'inlet precursor mole fraction = {inlet_fraction:.1e}')
print(f'GaN volume per formula unit, rough = {GaN_volume_nm3:.3f} nm3')
print(f'precursor molar mass, rough = {precursor_g_mol:.0f} g/mol')
print(f'Da = {Da:.3f}; Pe = {Pe:.2f} (no unit)')
print(f'beta = {beta:.5f}; beta^2 = {beta**2:.5f} (no unit)')
print(f'second root = {betas[1]:.5f} (no unit)')
print(f'decay rate = {rate:.5f} 1/cm')
print(f'decay length = {1 / rate:.3f} cm')
print(f'rate marched, uniform inlet = {marched_rates[0]:.5f} 1/cm')
print(f'rate marched, ceiling inlet = {marched_rates[2]:.5f} 1/cm')
print(f'mean at 14 cm, ceiling/uniform inlet = {inlet_effect:.4f}')
print(f'slow-wall limit k/(uH) = {k / (u * H):.4f} 1/cm')
print(f'fast-wall limit = {np.pi**2 * D / (4 * u * H**2):.4f} 1/cm')
print(f'resistance factor S = {1 / beta**2 - 1 / Da:.5f} (no unit)')
print(f'bounds of S = {1 / 3:.5f}, {4 / np.pi**2:.5f} (no unit)')
print(f'entrance length = {entrance:.3f} cm')
print(f'd ln(rate)/d ln(k) = {sensitivity:.4f} (no unit)')
print(f'd ln(rate)/d ln(D) = {1 - sensitivity:.4f} (no unit)')
print(f'first amplitude A1 = {A[0]:.5f} (no unit)')
print(f'inlet precursor density = {density_m3:.3e} 1/m3')
print(f'growth at x = 0 cm: {inlet_growth:.2f} nm/min')
for x in [1, 2, 5, 10, 15]:
    average, wall = series(x)
    single = A[0] * np.cos(beta) * np.exp(-rate * x)
    print(f'x = {x} cm: growth {inlet_growth * wall:.2f} nm/min, '
          f'mean c/c0 {average:.4f}')
    print(f'  one-mode growth error {100 * (single / wall - 1):.3f} %')
print(f'axial diffusion changes rate by {100 * axial_change:.2f} %')
for name, change in changes.items():
    print(f'{name}: rate change {100 * change:.1f} %')
print(f'thermal diffusion factor, rough = {soret_factor:.1f} (no unit)')
print(f'D temperature exponent, rough = {D_power:.1f} (no unit)')
print(f'gas loss for 10 % faster decay = {0.1 * rate * u:.3f} 1/s')
print(f'implied reaction probability = {4 * k / thermal_speed(T_hot):.2e}')
print(f'mean free path/H, estimate = {3 * D / thermal_speed(T_mean) / H:.1e}')
print(f'hydrogen viscosity, rough = {viscosity_pa_s:.1e} Pa s')
print(f'Reynolds number = {reynolds:.2f} (no unit)')
print(f'viscous flow length, estimate = {reynolds * H / np.pi**2:.2f} cm')
print(f'buoyancy/inertia = {richardson:.3f} (no unit)')
print(f'buoyancy/viscosity = {richardson * reynolds:.3f} (no unit)')
print('tests ok')
```

Output:

```
spacing H = 1.0 cm; velocity u = 100 cm/s
D = 10 cm2/s; wall velocity k = 20 cm/s
pressure = 100 Torr
hot, cold, mean T = 800, 400, 600 K
inlet precursor mole fraction = 1.0e-04
GaN volume per formula unit, rough = 0.023 nm3
precursor molar mass, rough = 115 g/mol
Da = 2.000; Pe = 10.00 (no unit)
beta = 1.07687; beta^2 = 1.15966 (no unit)
second root = 3.64360 (no unit)
decay rate = 0.11597 1/cm
decay length = 8.623 cm
rate marched, uniform inlet = 0.11597 1/cm
rate marched, ceiling inlet = 0.11597 1/cm
mean at 14 cm, ceiling/uniform inlet = 1.2136
slow-wall limit k/(uH) = 0.2000 1/cm
fast-wall limit = 0.2467 1/cm
resistance factor S = 0.36232 (no unit)
bounds of S = 0.33333, 0.40528 (no unit)
entrance length = 0.825 cm
d ln(rate)/d ln(k) = 0.5587 (no unit)
d ln(rate)/d ln(D) = 0.4413 (no unit)
first amplitude A1 = 1.17846 (no unit)
inlet precursor density = 1.609e+20 1/m3
growth at x = 0 cm: 44.42 nm/min
x = 1 cm: growth 24.59 nm/min, mean c/c0 0.8664
  one-mode growth error -10.132 %
x = 2 cm: growth 20.33 nm/min, mean c/c0 0.7663
  one-mode growth error -3.190 %
x = 5 cm: growth 13.91 nm/min, mean c/c0 0.5396
  one-mode growth error -0.087 %
x = 10 cm: growth 7.78 nm/min, mean c/c0 0.3022
  one-mode growth error -0.000 %
x = 15 cm: growth 4.36 nm/min, mean c/c0 0.1692
  one-mode growth error -0.000 %
axial diffusion changes rate by -1.13 %
parabolic flow: rate change -2.9 %
temperature gradient: rate change -13.0 %
gradient + thermal diffusion: rate change -37.1 %
all three together: rate change -36.4 %
thermal diffusion factor, rough = 1.0 (no unit)
D temperature exponent, rough = 1.7 (no unit)
gas loss for 10 % faster decay = 1.160 1/s
implied reaction probability = 2.08e-03
mean free path/H, estimate = 9.0e-04
hydrogen viscosity, rough = 1.4e-05 Pa s
Reynolds number = 3.82 (no unit)
viscous flow length, estimate = 0.39 cm
buoyancy/inertia = 0.065 (no unit)
buoyancy/viscosity = 0.250 (no unit)
tests ok
```
